# Why halogen colours deepen from Cl2 to I2: gap and borrowed intensity: a numerical check

```python
"""Why halogen colours deepen from Cl2 to I2.
Result under test: the pi_g* -> sigma_u* gap falls along the series, and the
spin-forbidden parallel line X -> B(3Pi, 0u+) has the first-order dipole
  mu_B = zeta * [ z_sigma/(E_S - E_B) + z_pi/E_G ]   (single configurations)
so its oscillator strength starts as zeta^2.
zeta: spin-orbit constant of the valence p shell; E_B: 3Pi_u energy;
E_S: 1Sigma_u+ energy; E_G: 3Pi_g energy, all measured from the ground state;
z_sigma = <sigma_u|z|sigma_g>, z_pi = <pi_u|z|pi_g>.
Hartree atomic units inside; energies are printed in eV, except the 2p test
splitting, which is in hartree.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.special import erf
from pyscf import gto, scf, ao2mo, fci

EV = const.physical_constants["Hartree energy in eV"][0]
LIGHT = 1.0 / const.fine_structure
AMU = const.atomic_mass / const.electron_mass
KT = const.k * 298.15 / const.physical_constants["Hartree energy"][0]
NAMES = ["Cl", "Br", "I"]

# ---------- free atoms: radial Dirac equation in a Gaussian basis ----------
logr = np.linspace(np.log(1e-6), np.log(40.0), 1400)
r = np.exp(logr)
weight = r * (logr[1] - logr[0])
exponents = 0.02 * 2.0 ** np.arange(32)


def dirac(kappa, potential):
    """Bound-side energies and radial densities for one kappa."""
    l = kappa if kappa > 0 else -kappa - 1
    large = r[:, None] ** (l + 1) * np.exp(-np.outer(r**2, exponents))
    large /= np.sqrt(weight @ large**2)
    balance = (l + 1 + kappa) / r[:, None] - 2 * np.outer(r, exponents)
    image = balance * large
    small = image / np.sqrt(weight @ image**2)
    lw, sw = (large * weight[:, None]).T, (small * weight[:, None]).T
    cross = LIGHT * sw @ image
    n = len(exponents)
    ham = np.block([[lw @ (potential[:, None] * large), cross.T],
                    [cross, sw @ ((potential - 2 * LIGHT**2)[:, None] * small)]])
    zero = np.zeros((n, n))
    metric = np.block([[lw @ large, zero], [zero, sw @ small]])
    energy, vec = eigh((ham + ham.T) / 2, (metric + metric.T) / 2)
    vec = vec[:, n:n + 6]
    return energy[n:n + 6], (large @ vec[:n])**2 + (small @ vec[n:])**2


def sommerfeld(charge, n, kappa):
    gamma = np.sqrt(kappa**2 - (charge / LIGHT)**2)
    ratio = charge / LIGHT / (n - abs(kappa) + gamma)
    return LIGHT**2 * (1 / np.sqrt(1 + ratio**2) - 1)


split_num = dirac(-2, -53 / r)[0][0] - dirac(1, -53 / r)[0][0]
split_exact = sommerfeld(53, 2, -2) - sommerfeld(53, 2, 1)
assert abs(split_num / split_exact - 1) < 1e-3


def atomic_zeta(charge, n_valence):
    """Exchange-only local-density atom with a statistically filled p^5 shell."""
    filling = {-1: [2.0] * n_valence,
               1: [2.0] * (n_valence - 2) + [5 / 3],
               -2: [4.0] * (n_valence - 2) + [10 / 3]}
    if n_valence > 3:
        filling[2] = [4.0] * (n_valence - 3)
        filling[-3] = [6.0] * (n_valence - 3)
    v = -(1 + (charge - 1) * np.exp(-r * charge**(1 / 3))) / r
    old = np.zeros(2)
    for _ in range(300):
        density, top = np.zeros_like(r), {}
        for kappa, occ in filling.items():
            energy, shells = dirac(kappa, v)
            density += shells[:, :len(occ)] @ np.array(occ)
            top[kappa] = energy[len(occ) - 1]
        new = np.array([top[1], top[-2]])
        if np.max(abs(new - old)) < 1e-8:
            break
        old = new
        inner = cumulative_trapezoid(density * r, logr, initial=0)
        outer = cumulative_trapezoid(density, logr, initial=0)
        hartree = inner / r + outer[-1] - outer
        exchange = -(3 * density / (4 * np.pi * r**2) / np.pi)**(1 / 3)
        v = 0.7 * v + 0.3 * (-charge / r + hartree + exchange)
    else:
        raise AssertionError("atomic iteration did not converge")
    return 2 / 3 * (new[1] - new[0])


zeta = [atomic_zeta(*a) for a in [(17, 3), (35, 4), (53, 5)]]
assert 0 < zeta[0] < zeta[1] < zeta[2]

# ---------- two holes in twelve spin orbitals ----------
pairs = list(itertools.combinations(range(12), 2))
anti = np.zeros((144, 66))
for col, (p, q) in enumerate(pairs):
    anti[12 * p + q, col], anti[12 * q + p, col] = 2**-0.5, -2**-0.5
one12, spin_one = np.eye(12), np.eye(2)


def hole_operator(matrix):
    hole = -matrix.T
    return anti.T @ (np.kron(hole, one12) + np.kron(one12, hole)) @ anti


levi = np.zeros((3, 3, 3))
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    levi[i, j, k], levi[i, k, j] = 1, -1
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
# local orbital order: x, y, z on the left atom, then x, y, z on the right atom
SO = hole_operator(sum(np.kron(np.kron(np.eye(2), -1j * levi[k]), pauli[k] / 2)
                       for k in range(3)))

# closed formula against diagonalization for independent electrons
model = dict(sg=-0.55, pu=-0.50, pg=-0.42, su=-0.30)
fock = np.zeros((6, 6))
for k, (g, u) in enumerate([("pg", "pu"), ("pg", "pu"), ("sg", "su")]):
    fock[k, k] = fock[k + 3, k + 3] = (model[g] + model[u]) / 2
    fock[k, k + 3] = fock[k + 3, k] = (model[u] - model[g]) / 2
half, tiny = 2.0, 1e-4
zmodel = hole_operator(np.kron(np.diag([-half] * 3 + [half] * 3), spin_one))
_, vec = eigh(hole_operator(np.kron(fock, spin_one)) + tiny * SO)
model_num = np.linalg.norm(vec[:, 1:9].conj().T @ zmodel @ vec[:, 0])
model_formula = tiny * half * (1 / (model["pg"] - model["sg"])
                               + 1 / (model["su"] - model["pu"]))
assert abs(model_num / model_formula - 1) < 2e-3


# ---------- molecules ----------
def molecule(name, length):
    return gto.M(atom=[[name, (0, 0, -length / 2)], [name, (0, 0, length / 2)]],
                 unit="Bohr", basis="def2-svp", verbose=0,
                 ecp={"I": "def2-svp"} if name == "I" else {})


def ground_curve(name, centre):
    """RHF bond length and harmonic frequency from a five-point quartic."""
    shift = np.linspace(-0.3, 0.3, 5)
    energy = []
    for s in shift:
        mf = scf.RHF(molecule(name, centre + s))
        mf.conv_tol = 1e-10
        energy.append(mf.kernel())
        assert mf.converged
    curve = np.poly1d(np.polyfit(shift, np.array(energy) - energy[2], 4))
    roots = [x.real for x in curve.deriv().roots if abs(x.imag) < 1e-9
             and abs(x.real) < 0.3 and curve.deriv(2)(x.real) > 0]
    assert len(roots) == 1
    mass = molecule(name, centre).atom_mass_list(isotope_avg=True)[0] * AMU / 2
    return centre + roots[0], np.sqrt(curve.deriv(2)(roots[0]) / mass), mass


def build(name, length):
    """Spin-free valence CI Hamiltonian and dipoles in the two-hole space."""
    mol = molecule(name, length)
    core = (mol.nelectron - 10) // 2
    occ = np.zeros(mol.nao_nr())
    occ[:core], occ[core:core + 6] = 2, 5 / 3
    mf = scf.RHF(mol)
    mf.get_occ = lambda *args, **kwargs: occ
    mf.conv_tol, mf.max_cycle = 1e-11, 100
    mf.kernel()
    assert mf.converged
    level = mf.mo_energy[core:core + 6]
    assert abs(level[4] - level[3]) < 1e-5      # pi_g pair lies below sigma_u
    # rotate the active orbitals to atomic p character
    start, columns = mol.ao_loc_nr(), []
    for atom in (0, 1):
        shells = [b for b in range(mol.nbas)
                  if mol.bas_atom(b) == atom and mol.bas_angular(b) == 1]
        b = min(shells, key=lambda s: mol.bas_exp(s).min())
        columns += list(range(start[b], start[b] + 3))
    active = mf.mo_coeff[:, core:core + 6]
    left, sing, right = np.linalg.svd(active.T @ mf.get_ovlp()[:, columns])
    assert sing.min() > 0.05
    local = active @ left @ right
    dip = [local.T @ d @ local for d in mol.intor("int1e_r")]
    place = np.diag(dip[2])
    assert place[:3].max() < 0 < place[3:].min()   # left-atom orbitals first, then right
    inner = mf.mo_coeff[:, :core]
    dm_core = 2 * inner @ inner.T
    hcore = mf.get_hcore()
    h_core = local.T @ (hcore + mf.get_veff(mol, dm_core)) @ local
    dm_full = dm_core + 2 * local @ local.T
    h_full = local.T @ (hcore + mf.get_veff(mol, dm_full)) @ local
    eri = ao2mo.restore(1, ao2mo.kernel(mf._eri, local), 6)
    g = np.einsum("pqrs,ab,cd->paqbrcsd", eri, spin_one, spin_one)
    g = g.reshape(12, 12, 12, 12).transpose(1, 3, 0, 2).reshape(144, 144)
    ham = hole_operator(np.kron(h_full, spin_one)) + anti.T @ g @ anti
    energy, states = eigh(ham)
    # independent electron-based full CI with zero spin projection
    solver = fci.direct_spin1.FCISolver()
    solver.nroots = 10
    ref = np.array(solver.kernel(h_core, eri, 6, (5, 5))[0])
    ref, exc = ref - ref[0], energy - energy[0]
    assert np.allclose(ref[:5], exc[[0, 1, 2, 7, 8]], atol=1e-6)
    assert max(np.min(abs(exc - x)) for x in ref) < 1e-6
    assert exc[6] - exc[1] < 1e-5 and exc[7] - exc[6] > 1e-4
    triplet = states[:, 1:7]
    shifts = np.linalg.eigvalsh(triplet.T @ SO @ triplet)
    assert np.allclose(shifts, [-.5, -.5, 0, 0, .5, .5], atol=1e-4)
    return dict(H=ham, E=exc, V=states, gap=level[5] - level[4],
                D=[hole_operator(np.kron(d, spin_one)) for d in dip],
                zs=(place[5] - place[2]) / 2, zp=(place[3] - place[0]) / 2)


def spectrum(s, z):
    """B energy and strength; mean energy and strength of the perpendicular band."""
    energy, vec = eigh(s["H"] + z * SO)
    exc = energy - energy[0]
    keep = np.sum(abs(s["V"][:, 1:9].T @ vec)**2, axis=0) > 0.5
    keep[0] = False
    f = [2 / 3 * exc * abs(vec.conj().T @ d @ vec[:, 0])**2 for d in s["D"]]
    par, perp = f[2][keep], (f[0] + f[1])[keep]
    e = exc[keep]
    return e[np.argmax(par)], par.sum(), e @ perp / perp.sum(), perp.sum()


def borrowing(s, z):
    """First-order dipole of B and the share of each lender."""
    e, v = s["E"], s["V"]
    w, d = z * v.T @ SO @ v, v.T @ s["D"][2] @ v
    via_u = w[1:7, 7:] * (d[7:, 0] / (e[1] - e[7:]))
    via_g = d[1:7, 1:] * (w[1:, 0] / (-e[1:]))
    total = via_u.sum(1) + via_g.sum(1)
    mu = np.linalg.norm(total)
    part_u = (total.conj() @ via_u).real / mu**2
    part_g = (total.conj() @ via_g).real / mu**2
    ks, kg = 7 + np.argmax(abs(part_u)), 1 + np.argmax(abs(part_g))
    return dict(mu=mu, su=part_u.sum(), sg=part_g.sum(), strong=part_u[ks - 7],
                ES=e[ks], EG=e[kg], fS=2 / 3 * e[ks] * abs(d[ks, 0])**2,
                W=abs(total.conj() @ w[1:7, ks]) / mu / z)


# band variance: vibronic spectrum of a displaced oscillator, frequency one
nmax, slope_t, kt_t = 140, 1.5, 1.0
ladder = np.arange(nmax)
xmat = np.diag(np.sqrt(ladder[1:] / 2), 1)
xmat = xmat + xmat.T
upper, uvec = eigh(np.diag(ladder + 0.5) + slope_t * xmat)
pop = np.exp(-ladder / kt_t) / np.exp(-ladder / kt_t).sum()
lines, prob = upper[:, None] - (ladder + 0.5), (uvec.T**2) * pop
variance = np.sum(prob * lines**2) - np.sum(prob * lines)**2
assert abs(variance / (slope_t**2 / (2 * np.tanh(0.5 / kt_t))) - 1) < 1e-6

BLUE, RED = [const.h * const.c / (x * 1e-9) / const.e / EV for x in (400, 700)]


def visible(energy, width, strength):
    edge = [erf((x - energy) / (np.sqrt(2) * width)) for x in (BLUE, RED)]
    return strength * (edge[0] - edge[1]) / 2


data, step = [], 0.05
for name, centre, z in zip(NAMES, (3.8, 4.3, 5.1), zeta):
    length, omega, mass = ground_curve(name, centre)
    s = build(name, length)
    b, spec = borrowing(s, z), spectrum(s, z)
    weak = spectrum(s, 0.02 * z)[1] / 0.02**2
    first = 2 / 3 * s["E"][1] * b["mu"]**2
    assert abs(weak / first - 1) < 0.02
    assert spectrum(s, 0.0)[1] < 1e-12
    assert b["su"] > 0 and b["sg"] > 0
    lo, hi = (spectrum(build(name, length + h), z) for h in (-step, step))
    sd_r = np.sqrt(1 / (2 * mass * omega * np.tanh(omega / (2 * KT))))
    slopes = [(hi[i] - lo[i]) / (2 * step) for i in (0, 2)]
    closed = z * (s["zs"] / (b["ES"] - s["E"][1]) + s["zp"] / b["EG"])
    data.append(dict(s=s, b=b, spec=spec, R=length, omega=omega, sdr=sd_r,
                     slopes=slopes, sd=[abs(x) * sd_r for x in slopes],
                     first=first, closed=closed))


def colour(place, strength):
    """Visible strength with band positions and strengths taken separately."""
    a, f = place["spec"], strength["spec"]
    return (visible(a[0], place["sd"][0], f[1])
            + visible(a[2], place["sd"][1], f[3]))


cl, br, io = data
seen = [colour(d, d) for d in data]
for get in (lambda d: d["s"]["gap"], lambda d: d["s"]["E"][1],
            lambda d: d["s"]["E"][7]):
    assert get(cl) > get(br) > get(io)
assert cl["spec"][1] < br["spec"][1] < io["spec"][1]
assert seen[0] < seen[1] < seen[2]
stretched = build("Cl", br["R"])
assert stretched["E"][7] < cl["s"]["E"][7]
io_weak = spectrum(io["s"], zeta[0])


def row(label, values, form=".4f"):
    print(f"{label:<50}" + "".join(f"{format(v, form):>12}" for v in values))


print(f"{'quantity [unit]':<50}" + "".join(f"{n + '2':>12}" for n in NAMES))
row("atomic zeta [eV]", [z * EV for z in zeta])
row("RHF bond length [bohr]", [d["R"] for d in data])
row("harmonic quantum [eV]", [d["omega"] * EV for d in data], ".5f")
row("thermal sd of bond length, 298.15 K [bohr]", [d["sdr"] for d in data])
row("orbital gap pi_g* to sigma_u* [eV]", [d["s"]["gap"] * EV for d in data])
row("spin-free 3Pi_u energy [eV]", [d["s"]["E"][1] * EV for d in data])
row("spin-free 1Pi_u energy [eV]", [d["s"]["E"][7] * EV for d in data])
row("strong 1Sigma_u+ energy E_S [eV]", [d["b"]["ES"] * EV for d in data])
row("strong 1Sigma_u+ oscillator strength", [d["b"]["fS"] for d in data])
row("3Pi_g energy E_G [eV]", [d["b"]["EG"] * EV for d in data])
row("z_sigma [bohr]", [d["s"]["zs"] for d in data])
row("z_pi [bohr]", [d["s"]["zp"] for d in data])
row("CI coupling B to 1Sigma_u+ / zeta", [d["b"]["W"] for d in data])
row("mu_B, sums over states [a.u.]", [d["b"]["mu"] for d in data], ".5f")
row("mu_B, single-configuration formula [a.u.]", [d["closed"] for d in data], ".5f")
row("amplitude share via all u singlets", [d["b"]["su"] for d in data])
row("amplitude share via strong singlet alone", [d["b"]["strong"] for d in data])
row("amplitude share via ground-state mixing", [d["b"]["sg"] for d in data])
row("f of B, first order", [d["first"] for d in data], ".3e")
row("f of B, full diagonalization", [d["spec"][1] for d in data], ".3e")
row("f of perpendicular band", [d["spec"][3] for d in data], ".3e")
row("B energy with spin-orbit [eV]", [d["spec"][0] * EV for d in data])
row("perpendicular mean energy [eV]", [d["spec"][2] * EV for d in data])
row("B wavelength [nm]", [const.h * const.c / const.e / (d["spec"][0] * EV) * 1e9
                          for d in data], ".1f")
row("slope of B energy [eV/bohr]", [d["slopes"][0] * EV for d in data])
row("sd of B band [eV]", [d["sd"][0] * EV for d in data])
row("sd of perpendicular band [eV]", [d["sd"][1] * EV for d in data])
row("f within 400-700 nm, total", seen, ".3e")
row("f within 400-700 nm, B part",
    [visible(d["spec"][0], d["sd"][0], d["spec"][1]) for d in data], ".3e")
print(f"visible window: {RED * EV:.4f} to {BLUE * EV:.4f} eV")
print(f"Cl2 at Br2 length: 1Pi_u energy {stretched['E'][7] * EV:.4f} eV")
print(f"I2 with zeta of Cl: f of B {io_weak[1]:.3e}")
print(f"I2 with zeta of Cl: B energy {io_weak[0] * EV:.4f} eV")
print(f"f of B, ratio I2/Cl2: {io['spec'][1] / cl['spec'][1]:.2f}")
print(f"zeta squared, ratio I/Cl: {(zeta[2] / zeta[0])**2:.2f}")
print(f"f of B, ratio I2/Cl2 at equal zeta (Cl): {io_weak[1] / cl['spec'][1]:.3f}")
print(f"visible f, Cl2 strengths at I2 positions: {colour(io, cl):.3e}")
print(f"visible f, I2 strengths at Cl2 positions: {colour(cl, io):.3e}")
print(f"model mu_B: diagonalized {model_num:.6e}, formula {model_formula:.6e} a.u.")
print(f"Z=53 2p splitting: basis {split_num:.5f}, exact {split_exact:.5f} hartree")
print("done: every assertion held")
```

It prints:

```
quantity [unit]                                            Cl2         Br2          I2
atomic zeta [eV]                                        0.0832      0.3335      0.6730
RHF bond length [bohr]                                  3.8155      4.3435      5.0820
harmonic quantum [eV]                                  0.06941     0.04187     0.02827
thermal sd of bond length, 298.15 K [bohr]              0.0833      0.0815      0.0912
orbital gap pi_g* to sigma_u* [eV]                      4.0930      3.3986      2.7248
spin-free 3Pi_u energy [eV]                             3.0937      2.4816      1.9106
spin-free 1Pi_u energy [eV]                             3.9217      3.1659      2.4657
strong 1Sigma_u+ energy E_S [eV]                       13.1737     11.1648      9.1281
strong 1Sigma_u+ oscillator strength                    1.8031      1.9527      2.1262
3Pi_g energy E_G [eV]                                   5.8611      4.7271      3.6460
z_sigma [bohr]                                          2.0775      2.3845      2.7996
z_pi [bohr]                                             1.8865      2.1364      2.5040
CI coupling B to 1Sigma_u+ / zeta                       0.4608      0.4355      0.4105
mu_B, sums over states [a.u.]                          0.02231     0.11909     0.34166
mu_B, single-configuration formula [a.u.]              0.04395     0.24234     0.72324
amplitude share via all u singlets                      0.4407      0.4285      0.4105
amplitude share via strong singlet alone                0.4031      0.3753      0.3454
amplitude share via ground-state mixing                 0.5593      0.5715      0.5895
f of B, first order                                  3.773e-05   8.623e-04   5.464e-03
f of B, full diagonalization                         3.814e-05   9.078e-04   6.187e-03
f of perpendicular band                              1.443e-03   4.256e-04   6.925e-05
B energy with spin-orbit [eV]                           3.1361      2.6639      2.3250
perpendicular mean energy [eV]                          3.9213      3.1576      2.4416
B wavelength [nm]                                        395.3       465.4       533.3
slope of B energy [eV/bohr]                            -3.4802     -2.4810     -1.6039
sd of B band [eV]                                       0.2899      0.2021      0.1462
sd of perpendicular band [eV]                           0.3361      0.2377      0.1805
f within 400-700 nm, total                           2.761e-05   1.065e-03   6.256e-03
f within 400-700 nm, B part                          1.716e-05   8.936e-04   6.186e-03
visible window: 1.7712 to 3.0996 eV
Cl2 at Br2 length: 1Pi_u energy 2.2146 eV
I2 with zeta of Cl: f of B 8.493e-05
I2 with zeta of Cl: B energy 1.9536 eV
f of B, ratio I2/Cl2: 162.20
zeta squared, ratio I/Cl: 65.36
f of B, ratio I2/Cl2 at equal zeta (Cl): 2.227
visible f, Cl2 strengths at I2 positions: 1.480e-03
visible f, I2 strengths at Cl2 positions: 2.784e-03
model mu_B: diagonalized 2.538802e-03, formula 2.538462e-03 a.u.
Z=53 2p splitting: basis 14.49447, exact 14.49448 hartree
done: every assertion held
```
